# Why a confined charge without multipole moments is invisible from outside: a program that tests it on spherical neutral charges

```python
# Result under test: a charge density rho confined to r <= R whose moments
#   q_lm = integral of rho * r^l * Y_lm   (real orthonormal Y_lm)
# all vanish has zero Coulomb potential outside the sphere and zero Coulomb
# interaction with any charge lying entirely outside.
# "electron" is a model density -e*n(r); "comp" is a charge with the same
# moments, once continuously differentiable at r = R; "net" = electron - comp.
# The l = 1 and 2 parts of electron and comp coincide point by point, so net
# is neutral and spherical: its zero outside potential and zero interaction
# test only the shell theorem, not a cancellation between different l > 0
# densities with equal moments. SI units are used internally.
# Potentials and energies come from direct quadrature of 1/|r-r'|.
import numpy as np
from math import factorial, pi, sqrt
from scipy.constants import e, epsilon_0
from scipy.special import lpmv, eval_legendre

ANG = 1.0e-10
R = 1.0 * ANG
K = 1.0 / (4 * pi * epsilon_0)


def unit_ball_grid(n_r, n_theta, n_phi):
    """Points and volume weights for integration over the unit ball."""
    x, wx = np.polynomial.legendre.leggauss(n_r)
    s, ws = (x + 1) / 2, wx / 2
    c, wc = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * pi * (np.arange(n_phi) + 0.5) / n_phi
    S, C, P = np.meshgrid(s, c, phi, indexing="ij")
    sin = np.sqrt(1 - C**2)
    pts = np.stack([S * sin * np.cos(P), S * sin * np.sin(P), S * C], -1)
    w = (ws * s**2)[:, None, None] * wc[None, :, None] * (2 * pi / n_phi)
    w = np.broadcast_to(w, S.shape)
    return pts.reshape(-1, 3), w.ravel()


def harmonic(l, m, p):
    """Real orthonormal spherical harmonic in the direction of p."""
    p = np.asarray(p, float)
    r = np.sqrt((p**2).sum(-1))
    c = np.clip(p[..., 2] / r, -1, 1)
    phi = np.arctan2(p[..., 1], p[..., 0])
    k = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - k) / factorial(l + k))
    f = (-1)**k * norm * lpmv(k, l, c)
    if m > 0:
        f = f * sqrt(2) * np.cos(k * phi)
    if m < 0:
        f = f * sqrt(2) * np.sin(k * phi)
    return f


def moment(charge, pts, l, m):
    """Moment of quadrature charges (density times weight)."""
    r = np.sqrt((pts**2).sum(-1))
    return np.sum(charge * r**l * harmonic(l, m, pts))


def potential(charge, pts, where):
    return K * np.sum(charge / np.sqrt(((pts - where)**2).sum(-1)))


# Kernel expansion and addition theorem at arbitrary vectors
a = np.array([0.9, -0.7, 1.1])
b = np.array([-0.3, 0.5, 0.6])
ra, rb = np.linalg.norm(a), np.linalg.norm(b)
cosg = a @ b / (ra * rb)
partial = 0.0
for l in range(13):
    total = sum(harmonic(l, m, a) * harmonic(l, m, b)
                for m in range(-l, l + 1))
    assert abs(4 * pi / (2 * l + 1) * total - eval_legendre(l, cosg)) < 1e-11
    partial += 4 * pi / (2 * l + 1) * total * rb**l / ra**(l + 1)
    remainder = abs(1 / np.linalg.norm(a - b) - partial)
    assert remainder <= (rb / ra)**(l + 1) / (ra - rb) + 1e-12

# Electron density, normalized numerically
unit, w_unit = unit_ball_grid(20, 30, 60)
pts, w = unit * R, w_unit * R**3
r = np.sqrt((pts**2).sum(-1))
shape = (1 - (r / R)**2)**2
raw = (1 + unit[:, 0] + 2 * unit[:, 2])**2 * shape
norm_const = 1 / np.sum(w * raw)
assert abs(norm_const * R**3 / (135 / (64 * pi)) - 1) < 1e-11
electron = -e * norm_const * raw * w
mean_x = np.sum(electron * pts[:, 0]) / (-e * R)
mean_z = np.sum(electron * pts[:, 2]) / (-e * R)
assert abs(mean_x - 1 / 7) < 1e-11 and abs(mean_z - 2 / 7) < 1e-11

# Compensation charge built from the moments of the electron
q = {(l, m): moment(electron, pts, l, m)
     for l in range(3) for m in range(-l, l + 1)}
comp = np.zeros_like(electron)
comp_low = np.zeros_like(electron)      # only l = 0 and 1
for (l, m), q_lm in q.items():
    C_l = (2*l + 3) * (2*l + 5) * (2*l + 7) / (8 * R**(2*l + 3))
    part = q_lm * C_l * r**l * shape * harmonic(l, m, pts) * w
    comp += part
    if l < 2:
        comp_low += part
net = electron - comp
worst = max(abs(moment(net, pts, l, m)) / (e * R**l)
            for l in range(9) for m in range(-l, l + 1))
assert worst < 1e-11
net_abs = np.sum(np.abs(net)) / e
assert net_abs > 0.05                   # the net density itself is not zero

print(f"sphere radius R = {R/ANG:.2f} angstrom")
print(f"norm constant of electron density = "
      f"{norm_const*ANG**3:.5f} angstrom^-3")
print(f"mean x of electron = {mean_x*R/ANG:.5f} angstrom")
print(f"mean z of electron = {mean_z*R/ANG:.5f} angstrom")
for (l, m), q_lm in q.items():
    q_c = moment(comp, pts, l, m)
    scale = e * ANG**l
    print(f"moment l={l} m={m:+d}: electron {q_lm/scale:+.5f}, "
          f"comp {q_c/scale:+.5f} e angstrom^{l}")
print(f"largest net moment, l = 0..8: {worst:.0e} in units of e R^l")
print(f"rough grid estimate of integral of |net density| = {net_abs:.4f} e")

# Outside potential: direct quadrature against the multipole formula
direction = np.array([0.6, 0.0, 0.8])
for d in (1.5, 2.0, 4.0):
    where = d * R * direction
    v_el = potential(electron, pts, where)
    v_comp = potential(comp, pts, where)
    v_net = potential(net, pts, where)
    v_series = sum(q_lm * harmonic(l, m, where)
                   / ((2*l + 1) * epsilon_0 * (d * R)**(l + 1))
                   for (l, m), q_lm in q.items())
    assert abs(v_el / v_series - 1) < 1e-8
    assert abs(v_net) < 1e-8 * abs(v_el)
    print(f"potential at r = {d*R/ANG:.1f} angstrom, direction (0.6,0,0.8): "
          f"electron {v_el:.5f} V, comp {v_comp:.5f} V")
    print(f"   |net/electron| there = {abs(v_net/v_el):.0e}")

# Inside the sphere the potential does not vanish
v_centre = potential(net, pts, np.zeros(3))
assert abs(v_centre / (25 / 128 * K * e / R) - 1) < 1e-9
print(f"net potential at the centre = {v_centre:.4f} V")
print(f"energy of a point charge +e at the centre = {e*v_centre:.4e} J")

# Incomplete compensation leaves a quadrupole tail
tail = [potential(electron - comp_low, pts, np.array([0, 0, d * R]))
        for d in (2.0, 4.0)]
assert abs(tail[0]) > 1e-3 and abs(tail[0] / tail[1] - 8) < 1e-6
print(f"only l=0,1 compensated: potential on z axis at 2 angstrom = "
      f"{tail[0]:.5f} V")
print(f"only l=0,1 compensated: potential on z axis at 4 angstrom = "
      f"{tail[1]:.5f} V")
print(f"ratio of these two potentials = {tail[0]/tail[1]:.4f}")

# Interaction with a lopsided ball of charge +e lying entirely outside
u_ext, w_ext = unit_ball_grid(10, 10, 20)
s2 = (u_ext**2).sum(-1)
ext = (1 - s2)**2 * (1 + u_ext[:, 0]) * w_ext
ext *= e / ext.sum()
centre = np.array([1.5, 0.0, 2.0]) * R
ext_pts = centre + R * u_ext
distance = np.linalg.norm(centre)
assert np.sqrt((ext_pts**2).sum(-1)).min() > R
sources = np.stack([electron, comp, net])
energy = np.zeros(3)
for charge, where in zip(ext, ext_pts):
    inverse = 1 / np.sqrt(((pts - where)**2).sum(-1))
    energy += K * charge * (sources @ inverse)
U_el, U_comp, U_net = energy
assert abs(U_net) < 1e-8 * abs(U_el)
print(f"external ball: charge {ext.sum()/e:.3f} e, radius {R/ANG:.2f} "
      f"angstrom, centre distance {distance/ANG:.2f} angstrom")
print(f"interaction electron-external = {U_el:.6e} J = {U_el/e:.5f} eV")
print(f"interaction comp-external     = {U_comp:.6e} J = {U_comp/e:.5f} eV")
print(f"|net interaction / electron interaction| = {abs(U_net/U_el):.0e}")

# Unlimited l: wide ball minus narrow ball, both centred off the origin.
# The pair is neutral and spherical about its own centre, so this is again the
# shell theorem, seen from an origin about which each ball has moments of all l.
offset = np.array([0.3, 0.0, 0.4]) * R
radial = (1 - (unit**2).sum(-1))**2 * w_unit
ball = e * radial / radial.sum()
wide, narrow = offset + 0.4 * R * unit, offset + 0.2 * R * unit
pair_pts = np.concatenate([wide, narrow])
pair = np.concatenate([ball, -ball])
assert np.sqrt((pair_pts**2).sum(-1)).max() < R
pair_worst = max(abs(moment(pair, pair_pts, l, m)) / (e * R**l)
                 for l in range(9) for m in range(-l, l + 1))
single_8 = sqrt(sum(moment(ball, wide, 8, m)**2
                    for m in range(-8, 9))) / (e * R**8)
assert pair_worst < 1e-11 and single_8 > 1e-3
outside = 1.2 * R * direction
v_wide = potential(ball, wide, outside)
v_pair = potential(pair, pair_pts, outside)
assert abs(v_pair) < 1e-8 * abs(v_wide)
print(f"off-centre balls: radii {0.4*R/ANG:.1f} and {0.2*R/ANG:.1f} "
      f"angstrom, centre at {np.linalg.norm(offset)/ANG:.1f} angstrom")
print(f"wide ball alone: size of l=8 moments = {single_8:.5f} e R^8")
print(f"largest moment of the pair, l = 0..8: {pair_worst:.0e} "
      f"in units of e R^l")
print(f"wide ball alone: potential at 1.2 angstrom = {v_wide:.4f} V")
print(f"|pair/wide ball| potential there = {abs(v_pair/v_wide):.0e}")

print("finished without a failed check")
```

It prints:

```
sphere radius R = 1.00 angstrom
norm constant of electron density = 0.67143 angstrom^-3
mean x of electron = 0.14286 angstrom
mean z of electron = 0.28571 angstrom
moment l=0 m=+0: electron -0.28209, comp -0.28209 e angstrom^0
moment l=1 m=-1: electron +0.00000, comp +0.00000 e angstrom^1
moment l=1 m=+0: electron -0.13960, comp -0.13960 e angstrom^1
moment l=1 m=+1: electron -0.06980, comp -0.06980 e angstrom^1
moment l=2 m=-2: electron +0.00000, comp +0.00000 e angstrom^2
moment l=2 m=-1: electron +0.00000, comp +0.00000 e angstrom^2
moment l=2 m=+0: electron -0.02867, comp -0.02867 e angstrom^2
moment l=2 m=+1: electron -0.02838, comp -0.02838 e angstrom^2
moment l=2 m=+2: electron -0.00709, comp -0.00709 e angstrom^2
largest net moment, l = 0..8: 1e-15 in units of e R^l
rough grid estimate of integral of |net density| = 0.1794 e
potential at r = 1.5 angstrom, direction (0.6,0,0.8): electron -11.87489 V, comp -11.87489 V
   |net/electron| there = 4e-15
potential at r = 2.0 angstrom, direction (0.6,0,0.8): electron -8.44249 V, comp -8.44249 V
   |net/electron| there = 4e-15
potential at r = 4.0 angstrom, direction (0.6,0,0.8): electron -3.89667 V, comp -3.89667 V
   |net/electron| there = 4e-15
net potential at the centre = 2.8124 V
energy of a point charge +e at the centre = 4.5060e-19 J
only l=0,1 compensated: potential on z axis at 2 angstrom = -0.08182 V
only l=0,1 compensated: potential on z axis at 4 angstrom = -0.01023 V
ratio of these two potentials = 8.0000
external ball: charge 1.000 e, radius 1.00 angstrom, centre distance 2.50 angstrom
interaction electron-external = -1.015515e-18 J = -6.33835 eV
interaction comp-external     = -1.015515e-18 J = -6.33835 eV
|net interaction / electron interaction| = 4e-15
off-centre balls: radii 0.4 and 0.2 angstrom, centre at 0.5 angstrom
wide ball alone: size of l=8 moments = 0.00454 e R^8
largest moment of the pair, l = 0..8: 1e-16 in units of e R^l
wide ball alone: potential at 1.2 angstrom = 20.5709 V
|pair/wide ball| potential there = 0e+00
finished without a failed check
```
